# Lobe area of a filamentary memristor under fast sinusoidal voltage: a program that tests the result

```python
"""
Lobe area of the pinched current-voltage loop of a memristor.

Model:   i = v/R,  dR/dt = -k i,  v = V sin(w t),  R = R0 at t = 0.
Result:  area of one lobe = 2 k V^3 / (3 w R0^3) * (1 + 3 e + ...),
         e = k V / (w R0^2), small for fast driving.
Exact:   (4/3) (V^2/R0) (1 - s)/(1 + s)^2,  s = sqrt(1 - 4 e).

The differential equation is integrated numerically and the area of the
traced polygon is compared with these formulas. A filament with a sharp
moving front supplies k; this assumes that ions are supplied from the
sides, close to the front. Effects outside the model are sized, but for
diffusion only lengths and times are given: it blurs the front and can
change the lobe area severalfold.
SI units inside the program; engineering units in the printout.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import e as q_e, k as k_B, hbar, m_e, pi

N_HALF = 4000  # polygon sides per half-cycle


def integrate(rate, start, halves):
    """Integrate a scalar equation over the drive phase."""
    phase = np.linspace(0, halves * pi, halves * N_HALF + 1)
    sol = solve_ivp(rate, (0, halves * pi), [start], method="DOP853",
                    t_eval=phase, rtol=1e-11, atol=1e-13, max_step=0.05)
    assert sol.success
    return phase, sol.y[0]


def trace(k, V, w, R0, halves=1, boost=None):
    """Phase, voltage, current, resistance; boost multiplies the ion rate."""
    def rate(phase, r):
        v = V * np.sin(phase)
        i = v / (R0 * r[0])
        factor = 1.0 if boost is None else boost(v, i)
        return [-k * i * factor / (w * R0)]
    phase, r = integrate(rate, 1.0, halves)
    v = V * np.sin(phase)
    return phase, v, v / (R0 * r), R0 * r


def polygon_area(x, y):
    """Signed area, positive when traversed anticlockwise."""
    return 0.5 * np.sum(x * np.roll(y, -1) - np.roll(x, -1) * y)


def leading_area(k, V, w, R):
    return 2 * k * V**3 / (3 * w * R**3)


def exact_area(k, V, w, R0):
    s = np.sqrt(1 - 4 * k * V / (w * R0**2))
    return 4 / 3 * V**2 / R0 * (1 - s) / (1 + s)**2


# ---- General tests, in scaled units V = w = R0 = 1, so that k = e ----
print("SCALED TEST: e, traced/leading area, same with R at voltage peak")
for eps in (0.005, 0.02, 0.1, 0.2):
    phase, v, i, R = trace(eps, 1, 1, 1, halves=2)
    R_formula = np.sqrt(1 - 2 * eps * (1 - np.cos(phase)))
    assert np.allclose(R, R_formula, rtol=1e-8)
    first = polygon_area(v[:N_HALF + 1], i[:N_HALF + 1])
    second = polygon_area(v[N_HALF:], i[N_HALF:])
    assert first > 0 and abs(first + second) < 1e-6 * first
    # polygon error is of the order of the squared phase step, below 1e-6
    assert abs(first / exact_area(eps, 1, 1, 1) - 1) < 5e-6
    going_up = i[1:N_HALF // 2]
    coming_back = i[N_HALF - 1:N_HALF // 2:-1]
    assert np.all(coming_back > going_up)
    ratio = first / leading_area(eps, 1, 1, 1)
    R_peak = R[N_HALF // 2]
    ratio_peak = first / leading_area(eps, 1, 1, R_peak)
    if eps == 0.005:
        assert abs((ratio - 1) / eps - 3) < 0.06   # next term is about 9 e
    if eps == 0.02:
        h = eps / R_peak**2
        assert abs((ratio_peak - 1) / h**2 - 1.5) < 0.02
    print(f"  {eps:.3f}  {ratio:.5f}  {ratio_peak:.5f}")

# ---- Worked example: rough values for a filamentary oxide cell ----
T0 = 300.0                 # K
film = 20e-9               # filament length, m
gap = 10e-9                # depleted section, m
diameter = 10e-9           # m
rho_off = 0.1e-2           # ohm m
rho_on = 1e-3 * 1e-2       # ohm m
mobility = 1e-10 * 1e-4    # m^2/(V s)
V = 0.1                    # V
freq = 100.0               # Hz
C_pad = 1e-12              # F
heat_cond = 2.0            # W/(m K)
E_act = 0.5                # activation energy of the ion mobility, eV
hop = 0.3e-9               # ion jump distance, m
charge_number = 2          # ion charge in units of e
barrier = 0.5              # tunnelling barrier, eV

w = 2 * pi * freq
section = pi * diameter**2 / 4
r_off, r_on = rho_off / section, rho_on / section
R0 = r_off * gap + r_on * (film - gap)
k = mobility * r_off * (r_off - r_on)
eps = k * V / (w * R0**2)

# The moving front is integrated directly, without using k.
def front_rate(phase, y):
    g = y[0] * film
    current = V * np.sin(phase) / (r_off * g + r_on * (film - g))
    return [-mobility * r_off * current / (w * film)]


phase, y = integrate(front_rate, gap / film, 1)
g = y * film
R_front = r_off * g + r_on * (film - g)
v_front = V * np.sin(phase)
i_front = v_front / R_front
A_front = polygon_area(v_front, i_front)
A_lead, A_exact = leading_area(k, V, w, R0), exact_area(k, V, w, R0)
assert abs(A_front / A_exact - 1) < 5e-6
assert abs(A_front / A_lead - 1 - 3 * eps) < 12 * eps**2
A_peak_ref = leading_area(k, V, w, R_front[N_HALF // 2])
assert abs(A_front / A_peak_ref - 1) < 3 * eps**2
opening = i_front[3 * N_HALF // 4] - i_front[N_HALF // 4]
opening_lead = eps * V / R0
assert abs(opening / opening_lead - 1) < 5 * eps
travel = g[0] - g[-1]

# ---- Effects outside the model ----
# Front temperature per watt, tested against a finite-difference solution.
def front_thermal_resistance(g_len):
    return g_len * (film - g_len) / (2 * film * heat_cond * section)


cells = 400
dx = film / cells
laplace = (np.diag(np.full(cells - 1, 2.0))
           - np.diag(np.ones(cells - 2), 1)
           - np.diag(np.ones(cells - 2), -1))
for fraction in (0.3, 0.5):
    edge = round(fraction * cells)
    source = np.zeros(cells - 1)
    source[:edge - 1] = 1.0
    source[edge - 1] = 0.5          # node on the front is half heated
    source *= dx**2 / (heat_cond * section * fraction * film)
    T_rise = np.linalg.solve(laplace, source)
    expected = front_thermal_resistance(fraction * film)
    assert abs(T_rise[edge - 1] / expected - 1) < 1e-6

R_th = front_thermal_resistance(gap)
peak_heating = R_th * np.max(v_front * i_front)


def heat_boost(v, i):
    T = T0 + R_th * v * i
    return np.exp(E_act * q_e / k_B * (1 / T0 - 1 / T))


def hop_boost(v, i):
    x = charge_number * q_e * hop * r_off * abs(i) / (2 * k_B * T0)
    return np.sinh(x) / x if x > 1e-6 else 1.0


_, v_h, i_h, _ = trace(k, V, w, R0, boost=heat_boost)
heat_change = polygon_area(v_h, i_h) / A_front - 1
_, v_s, i_s, _ = trace(k, V, w, R0, boost=hop_boost)
hop_change = polygon_area(v_s, i_s) / A_front - 1
assert 0 < hop_change < 0.1 and 0 < heat_change < 0.1

# Parallel capacitance: formula and crossover tested on a traced curve.
A_cap = pi * C_pad * w * V**2 / 2
w_cross = np.sqrt(4 * k * V / (3 * pi * C_pad * R0**3))
ph, v_c, i_c, _ = trace(k, V, w_cross, R0)
i_total = i_c + C_pad * w_cross * V * np.cos(ph)
eps_cross = k * V / (w_cross * R0**2)
assert (abs(polygon_area(v_c, i_total))
        < 5 * eps_cross * polygon_area(v_c, i_c))

field = r_off * np.max(i_front)
tunnel_exponent = 2 * gap * np.sqrt(2 * m_e * barrier * q_e) / hbar
diffusivity = mobility * k_B * T0 / (charge_number * q_e)
spread = np.sqrt(2 * diffusivity * 0.5 / freq)
diffusion_time = gap**2 / (2 * diffusivity)

print("INPUTS (rough, typical of the device class)")
print(f"  film thickness {film*1e9:.0f} nm, depleted {gap*1e9:.0f} nm")
print(f"  filament diameter {diameter*1e9:.0f} nm")
print(f"  resistivity, depleted section {rho_off*100:.3f} ohm cm")
print(f"  resistivity, conducting section {rho_on*100:.4f} ohm cm")
print(f"  ion mobility {mobility*1e4:.1e} cm2/Vs")
print(f"  amplitude {V:.2f} V, frequency {freq:.0f} Hz, {T0:.0f} K")
print("RESULTS")
print(f"  angular frequency w = {w:.2f} rad/s")
print(f"  filament cross-section = {section*1e18:.2f} nm2")
print(f"  r_off = {r_off*1e-12:.3f} kohm/nm")
print(f"  r_on = {r_on*1e-12:.4f} kohm/nm")
print(f"  R0 = {R0/1e3:.2f} kohm")
print(f"  lowest R in the cycle = {R_front.min()/1e3:.2f} kohm")
print(f"  k = {k:.4e} ohm/C")
print(f"  e = kV/(w R0^2) = {eps:.5f}")
print(f"  peak current = {np.max(i_front)*1e6:.4f} uA")
print(f"  branch opening at V/sqrt2, traced = {opening*1e9:.3f} nA")
print(f"  branch opening, leading formula = {opening_lead*1e9:.3f} nA")
print(f"  lobe area, leading formula = {A_lead*1e9:.4f} nW")
print(f"  lobe area, exact formula = {A_exact*1e9:.4f} nW")
print(f"  lobe area, traced moving front = {A_front*1e9:.4f} nW")
print(f"  lobe area, leading with R at peak = {A_peak_ref*1e9:.4f} nW")
print(f"  traced/leading - 1 = {100*(A_front/A_lead-1):.2f} %")
print("NEGLECTED EFFECTS")
print(f"  thermal conductivity {heat_cond:.1f} W/(m K) (rough input)")
print(f"  mobility activation energy {E_act:.2f} eV (rough input)")
print(f"  peak heating of the front = {peak_heating:.2f} K")
print(f"  lobe change by heating = {100*heat_change:+.2f} %")
print(f"  ion jump {hop*1e9:.2f} nm, charge {charge_number} e (input)")
print(f"  lobe change by field-enhanced hopping = {100*hop_change:+.3f} %")
print(f"  pad capacitance {C_pad*1e12:.1f} pF (rough input)")
print(f"  capacitive area / lobe area = {100*A_cap/A_front:.2f} %")
print(f"  frequency where they are equal = {w_cross/(2*pi):.0f} Hz")
print(f"  peak field in depleted section = {field*1e-8:.4f} MV/cm")
print(f"  tunnelling barrier {barrier:.2f} eV (rough input)")
print(f"  log10 of tunnelling factor = {-tunnel_exponent/np.log(10):.1f}")
print(f"  front travel in a half-cycle = {travel*1e9:.3f} nm")
print(f"  front travel / ion jump = {travel/hop:.2f}")
print(f"  diffusion spread in a half-cycle = {spread*1e9:.2f} nm")
print(f"  time to diffuse over depleted section = {diffusion_time:.3f} s")
print(f"  the same in drive periods = {diffusion_time*freq:.0f}")
print("every check passed")
```

Running it gives:

```
SCALED TEST: e, traced/leading area, same with R at voltage peak
  0.005  1.01523  1.00004
  0.020  1.06384  1.00065
  0.100  1.43150  1.02430
  0.200  2.63932  1.22664
INPUTS (rough, typical of the device class)
  film thickness 20 nm, depleted 10 nm
  filament diameter 10 nm
  resistivity, depleted section 0.100 ohm cm
  resistivity, conducting section 0.0010 ohm cm
  ion mobility 1.0e-10 cm2/Vs
  amplitude 0.10 V, frequency 100 Hz, 300 K
RESULTS
  angular frequency w = 628.32 rad/s
  filament cross-section = 78.54 nm2
  r_off = 12.732 kohm/nm
  r_on = 0.1273 kohm/nm
  R0 = 128.60 kohm
  lowest R in the cycle = 124.56 kohm
  k = 1.6049e+12 ohm/C
  e = kV/(w R0^2) = 0.01545
  peak current = 0.7900 uA
  branch opening at V/sqrt2, traced = 12.594 nA
  branch opening, leading formula = 12.011 nA
  lobe area, leading formula = 0.8007 nW
  lobe area, exact formula = 0.8396 nW
  lobe area, traced moving front = 0.8396 nW
  lobe area, leading with R at peak = 0.8393 nW
  traced/leading - 1 = 4.86 %
NEGLECTED EFFECTS
  thermal conductivity 2.0 W/(m K) (rough input)
  mobility activation energy 0.50 eV (rough input)
  peak heating of the front = 1.26 K
  lobe change by heating = +6.99 %
  ion jump 0.30 nm, charge 2 e (input)
  lobe change by field-enhanced hopping = +0.189 %
  pad capacitance 1.0 pF (rough input)
  capacitive area / lobe area = 1.18 %
  frequency where they are equal = 901 Hz
  peak field in depleted section = 0.1006 MV/cm
  tunnelling barrier 0.50 eV (rough input)
  log10 of tunnelling factor = -31.5
  front travel in a half-cycle = 0.320 nm
  front travel / ion jump = 1.07
  diffusion spread in a half-cycle = 1.14 nm
  time to diffuse over depleted section = 0.387 s
  the same in drive periods = 39
every check passed
```
